# How fast does a bumpy precipitate become round in the sharp-interface limit of the Cahn–Hilliard equation?

## Question

I model a Zn-rich precipitate (phase $\beta$) in the Al-rich matrix (phase $\alpha$) of an Al–Zn wiring film. The atom fraction of Zn is $c$, and the free energy is

$$F=\int\Big[f(c)+\frac K2|\nabla c|^2\Big]dV,\qquad f(c)=\frac{f''_e}{2\,\Delta c^2}(c-c_\alpha)^2(c_\beta-c)^2,\qquad \Delta c=c_\beta-c_\alpha .$$

The solute obeys $\partial_t c=M\nabla^2\mu$ with $\mu=f'(c)-K\nabla^2c$ and a constant mobility $M$. Misfit strain and anisotropy are left out, and the matrix is taken as infinite.

All material parameters are assumed for the model:

- phase compositions $c_\alpha=$ 0.1 and $c_\beta=$ 0.6
- well curvature $f''_e=f''(c_\alpha)=f''(c_\beta)=$ 4 × 10⁹ J/m³
- interface length $\xi=\sqrt{K/f''_e}=$ 0.5 nm
- diffusivity $D=Mf''_e=$ 1 × 10⁻¹⁸ m²/s

The particle has radius $R=$ 20 nm and a small ripple, $r=R+h\,P_l(\cos\theta)$ with $l\ge2$. Far away, $\mu$ is held at the value that keeps the unrippled sphere at rest. How fast does $h$ decay, and which way does curvature shift the concentration just inside the particle?

## Answer

Curvature raises the concentration on **both** sides of the interface of a solute-rich particle. The ripple decays as $e^{-t/\tau_l}$ with

$$\frac1{\tau_l}=\frac{D\,d_0}{R^3}(l-1)(l+2)(2l+1),\qquad d_0=\frac{\sigma}{f''_e\,\Delta c^2},$$

where $\sigma$ is the interface energy and $d_0$ the capillary length. If the inner shift is given the opposite sign, the factor $2l+1$ disappears. The calculation below makes that mistake first and then repairs it.

**Conventions.** The unit normal $\mathbf n$ points out of the particle, from $\beta$ to $\alpha$. The curvature $\kappa=\nabla\cdot\mathbf n$ is the sum of the principal curvatures, $2/R$ for a sphere. The normal velocity $V$ is positive when the particle grows. "In" and "out" mark limits at the interface from the $\beta$ and the $\alpha$ side. The chemical potential $\mu$ is an energy per volume, since $c$ is a pure number. Its value at a flat interface in equilibrium is $\mu_{eq}=f'(c_\alpha)=f'(c_\beta)$, which is zero for this $f$.

### An attempt that is wrong

**This section contains an error and ends in a wrong rate.**

Curvature makes the two phases more alike. It therefore raises the concentration outside the particle and lowers it inside:

$$\delta c_{out}=+d_0\kappa\,\Delta c,\qquad \delta c_{in}=-d_0\kappa\,\Delta c. \tag{W}$$

To first order in $h$, the curvature of the rippled sphere is

$$\kappa=\frac2R+\frac{(l-1)(l+2)}{R^2}\,h\,P_l .$$

In slow motion, the concentration satisfies Laplace's equation in each phase. Define $a=d_0\,\Delta c\,(l-1)(l+2)h/R^2$. The parts of the concentration caused by the ripple are then

$$\delta c_{out}^{(l)}=a\Big(\frac Rr\Big)^{l+1}P_l,\qquad \delta c_{in}^{(l)}=-a\Big(\frac rR\Big)^{l}P_l .$$

Solute conservation at the moving interface reads

$$\Delta c\,V=D\big(\partial_r c_{out}-\partial_r c_{in}\big)=\frac{Da}{R}\big[-(l+1)+l\big]P_l=-\frac{Da}{R}P_l .$$

With $V=\dot h\,P_l$, this gives the wrong result

$$\frac1{\tau_l^{wrong}}=\frac{D\,d_0}{R^3}(l-1)(l+2).$$

The wrong rate is positive, vanishes for the pure translation $l=1$, and scales as $R^{-3}$. The correct rate has these three properties too, so they can't expose the error.

### The symptom: the energy budget doesn't close

Let $\mu_R$ be the far-field potential, and consider $\Omega=F-\mu_R\int c\,dV$. The Cahn–Hilliard equation gives

$$\frac{d\Omega}{dt}=\int(\mu-\mu_R)\,\partial_tc\,dV=-M\int|\nabla\mu|^2dV. \tag{1}$$

The surface term at infinity vanishes because $\mu-\mu_R$ falls off as $r^{-(l+1)}$.

The left side can be found from the shape alone. On the common tangent, $f-\mu_{eq}c$ has the same value in both phases. To leading order in $d_0/R$, a particle of area $A_s$ and volume $\mathcal V$ therefore has

$$\Omega=\sigma A_s-(\mu_R-\mu_{eq})\,\Delta c\,\mathcal V+\text{const}.$$

The resting sphere requires $(\mu_R-\mu_{eq})\Delta c=2\sigma/R$. Since $\dot A_s=\oint\kappa V\,dA$ and $\dot{\mathcal V}=\oint V\,dA$,

$$\frac{d\Omega}{dt}=\sigma\oint\Big(\kappa-\frac2R\Big)V\,dA=\sigma(l-1)(l+2)\,N_l\,h\dot h,\qquad N_l=\int P_l^2\,d\Omega_s=\frac{4\pi}{2l+1},$$

where $d\Omega_s$ is the element of solid angle.

Now write $A=f''_e\,a=\sigma(l-1)(l+2)h/(\Delta c\,R^2)$ for the amplitude of the potential at the interface. The wrong rate means $\dot h=-MA/(\Delta c\,R)$, so the shape releases free energy at the rate

$$-\frac{d\Omega}{dt}\Big|_{wrong}=MA^2R\,N_l .$$

The right side of (1) follows from the fields of the same attempt. The inner region contributes $l\,MA^2R\,N_l$ and the outer region $(l+1)MA^2R\,N_l$. The sign of the inner field drops out because the gradient is squared. Together, the two bulk phases dissipate

$$M\int_{bulk}|\nabla\mu|^2dV=(2l+1)\,MA^2R\,N_l .$$

For $l=2$, the attempt dissipates five times the free energy that its shape change releases. This contradicts (1).

### The faulty line

The fault is the second half of (W), $\delta c_{in}=-d_0\kappa\,\Delta c$.

Near either equilibrium composition, $\mu-\mu_{eq}=f''_e\,\delta c$ with $f''_e>0$. Opposite concentration shifts therefore mean opposite shifts of the chemical potential, and $\mu$ would jump by $2\sigma\kappa/\Delta c$ across the interface. The expansion below shows that $\mu-\mu_{eq}$ has one common value there at leading order.

The premise "curvature makes the phases more alike" fails as well. Both compositions move up together, and for equal well curvatures their difference stays at $\Delta c$ to first order in $d_0\kappa$.

### The mended derivation

**Scaling.** Measure lengths in units of $R$ and set $\varepsilon=\xi/R\ll1$. Let

$$u=\frac{c-c_\alpha}{\Delta c},\qquad \psi=\frac{\mu-\mu_{eq}}{f''_e\,\Delta c},\qquad g(u)=\tfrac12u^2(1-u)^2,\qquad T=\frac{\varepsilon D t}{R^2}.$$

The slow time $T$ turns the Cahn–Hilliard equation into

$$\varepsilon\,\partial_Tu=\nabla^2\psi,\qquad \psi=g'(u)-\varepsilon^2\nabla^2u .$$

**Bulk phases.** Put $u=u_0+\varepsilon u_1+\dots$ with $u_0=1$ inside and $u_0=0$ outside, and $\psi=\varepsilon\psi_1+\dots$. Since $u_0$ is constant in each phase, the time derivative enters at order $\varepsilon^2$. Order $\varepsilon$ leaves

$$\nabla^2\psi_1=0,\qquad \psi_1=g''(u_0)\,u_1=u_1,$$

because $g''(0)=g''(1)=1$. The potential and the concentration shift have the same sign in both phases.

**Interface region.** Let $s$ be the signed distance from the interface divided by $\varepsilon$, positive outside. Let $k=R\kappa$ be the scaled curvature and $v$ the scaled normal velocity. A prime on a profile means $d/ds$. The leading profile $U_0$ satisfies $U_0''=g'(U_0)$ with $U_0\to1$ inside and $U_0\to0$ outside:

$$U_0=\frac1{1+e^{s}},\qquad U_0'=-U_0(1-U_0).$$

The diffusion equation becomes

$$-v\,U_0'=\frac1\varepsilon\psi_1''+\psi_2''+k\,\psi_1'+\dots$$

Order $1/\varepsilon$ gives $\psi_1''=0$. Matching to the bounded bulk fields excludes a linear term, so $\psi_1$ is **constant across the interface**. This step replaces the faulty line.

**The value of the constant.** The next order of the definition of $\psi$ is

$$\psi_1=g''(U_0)\,U_1-U_1''-k\,U_0'. \tag{2}$$

Multiply by $U_0'$ and integrate over $s$. The terms in $U_1$ cancel after two integrations by parts, because differentiating the profile equation gives $g''(U_0)U_0'-U_0'''=0$. What remains is

$$-\psi_1=-k\int_{-\infty}^{\infty}U_0'^2\,ds=-\frac k6 .$$

The interface energy is $\sigma=K\int(dc_0/dz)^2dz=f''_e\,\Delta c^2\,\xi/6$, where $c_0=c_\alpha+\Delta c\,U_0$ and $z$ is the distance along $\mathbf n$. In ordinary units the result is therefore

$$\mu-\mu_{eq}=\frac{\sigma\kappa}{\Delta c}\quad\text{on the interface},\qquad d_0=\frac{\sigma}{f''_e\,\Delta c^2}=\frac\xi6 .$$

**The concentration shift in full.** With $\psi_1=k/6$, equation (2) reads

$$g''(U_0)U_1-U_1''=\frac k6\big[1-6U_0(1-U_0)\big]=\frac k6\,g''(U_0).$$

It is solved by the constant $U_1=k/6$. A multiple of $U_0'$ may be added; it displaces the interface and vanishes in both phases. For this quartic well, curvature thus lifts the whole profile by one amount:

$$\delta c_{in}=\delta c_{out}=+d_0\kappa\,\Delta c .$$

**Interface velocity.** The next order of the diffusion equation is $-vU_0'=\psi_2''$. Integrating from inside to outside and matching $\psi_2'$ to the bulk gradients gives $v=\partial_n\psi_1|_{out}-\partial_n\psi_1|_{in}$. The limiting problem is then

$$\nabla^2\mu=0\ \text{in both phases},\qquad \mu-\mu_{eq}=\frac{\sigma\kappa}{\Delta c},\qquad \Delta c\,V=M\big(\partial_n\mu|_{out}-\partial_n\mu|_{in}\big).$$

**The ripple again.** The potential now has the same amplitude $A$ on both sides:

$$\mu_{out}-\mu_R=A\Big(\frac Rr\Big)^{l+1}P_l,\qquad \mu_{in}-\mu_R=A\Big(\frac rR\Big)^{l}P_l .$$

The two gradients now add in the velocity condition:

$$\Delta c\,\dot h=\frac{MA}{R}\big[-(l+1)-l\big]=-(2l+1)\frac{MA}{R}.$$

Inserting $A$ and $M\sigma/\Delta c^2=D\,d_0$ gives

$$\boxed{\frac1{\tau_l}=\frac{D\,d_0}{R^3}(l-1)(l+2)(2l+1)}$$

The released free energy is now $(2l+1)MA^2R\,N_l$, equal to the bulk dissipation, and the budget (1) closes.

### Time scaling, and a case where the slip stays hidden

Enlarge every length by a factor $\lambda$. Then $\kappa$ and $\mu-\mu_{eq}$ fall by $\lambda$, the gradients and $V$ fall by $\lambda^2$, and times grow by $\lambda^3$. A pattern that coarsens self-similarly under the limiting equations therefore has lengths proportional to $t^{1/3}$.

A perfect sphere in a matrix held at $\mu_{eq}$ far away shows the same power. Outside, $\mu-\mu_{eq}=2\sigma/(\Delta c\,r)$; inside, $\mu$ is uniform. The velocity condition gives

$$R^2\dot R=-2D\,d_0,\qquad R^3(t)=R^3(0)-6D\,d_0\,t .$$

The inner gradient is zero whichever sign the inner shift has, so this law can't reveal the slip. In the model, a sphere with the initial radius above vanishes after 16000 s.

### Size of the error in the Al–Zn model

The assumed parameters give $\sigma=$ 0.0833 J/m² and $d_0=$ 0.0833 nm. The decay times of the first three ripples are:

| $l$ | correct $\tau_l$ (s) | wrong $\tau_l$ (s) | wrong / correct |
|---|---|---|---|
| 2 | 4800 | 24000 | 5 |
| 3 | 1370 | 9600 | 7 |
| 4 | 593 | 5330 | 9 |

Take an $l=2$ ripple with $h=$ 1 nm at the start of an anneal of 3600 s. The correct law leaves $h=$ 0.472 nm, and the wrong one leaves $h=$ 0.861 nm. For comparison, the diffusion time $R^2/D$ is 400 s, shorter than the correct $\tau_2$.

The composition inside the round particle is also wrong. To first order, the values are:

| | just outside | inside |
|---|---|---|
| flat interface | 0.1000 | 0.6000 |
| correct, radius $R$ | 0.1042 | 0.6042 |
| wrong, radius $R$ | 0.1042 | 0.5958 |

The inner composition is off by $4d_0\Delta c/R=$ 0.00833 in atom fraction.

The sign can also be checked without the expansion in the shift. Solve $f'(c)=2\sigma/(R\,\Delta c)$ numerically near each well. The root near $c_\alpha$ lies 0.00428 above $c_\alpha$, and the root near $c_\beta$ lies 0.00407 above $c_\beta$. Both shifts are positive, because $f'$ rises through both wells.